# Electron Counting for Strontium on the Dimerized Si(001) Surface: test program

```python
"""
Result under test: on fully dimerized Si(001), 1/2 monolayer of Sr supplies
exactly the electrons needed to fill all dimer dangling orbitals.
One monolayer (ML) = one adatom per surface Si atom of the ideal surface.

Symbols: a = Si lattice parameter, side = edge of the surface square,
V1 = coupling of two hybrids on one atom, V2 = coupling across a bond,
deficit = electrons missing when every dangling orbital is to hold two.
The hybrid model tests the count of states. A PBE molecule compares two
closed-shell configurations, with the Sr electron pair in the mirror
symmetry of the dimer pi* orbital or in that of the Sr 5s orbital.
"""
import itertools
from collections import Counter
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, dft
from pyscf.data import elements

a = const.physical_constants["lattice parameter of silicon"][0] * 1e10
side = a / np.sqrt(2)
bond = a * np.sqrt(3) / 4
inward = (side - bond) / 2
back_height = np.sqrt(bond**2 - (side / 2)**2 - inward**2)
sr_valence = elements.charge("Sr") - elements.charge("Kr")
K_POINTS = [(0, 0), (0.5, 0), (0, 0.5), (0.5, 0.5), (0.2, 0.3)]
SITES = 4  # ideal surface atoms in the 2 x 2 cell
LAYERS = 6


def make_slab(dimerized=True, missing=False):
    """Return atoms (x, y, z, layer, column) and bonds found by distance."""
    offsets = [(0, 0), (0, 0.5), (0.5, 0.5), (0.5, 0)]
    atoms = []
    for layer in range(LAYERS):
        ox, oy = offsets[layer % 4]
        for i, j in itertools.product(range(2), repeat=2):
            if missing and layer == 0 and j == 0:
                continue
            x, y, z = (i + ox) * side, (j + oy) * side, -layer * a / 4
            if layer == 0 and dimerized:
                x += inward if i == 0 else -inward
                z = -a / 4 + back_height
            atoms.append((x, y, z, layer, i))
    xyz = np.array([atom[:3] for atom in atoms])
    bonds = []
    for p in range(len(atoms)):
        for q in range(p + 1, len(atoms)):
            for m, n in itertools.product((-1, 0, 1), repeat=2):
                shift = np.array([2 * m * side, 2 * n * side, 0])
                if np.linalg.norm(xyz[q] + shift - xyz[p]) < 1.1 * bond:
                    bonds.append((p, q, m, n))
    return atoms, bonds


def slab_states(slab, V1, V2, buckling=0.0):
    """Diagonalize; return levels, electron count, dangling-hybrid count."""
    atoms, bonds = slab
    used = [0] * len(atoms)
    links = []
    for p, q, m, n in bonds:
        links.append((4 * p + used[p], 4 * q + used[q], m, n))
        used[p] += 1
        used[q] += 1
    assert max(used) <= 4
    size = 4 * len(atoms)
    dangling = []
    for p, atom in enumerate(atoms):
        for slot in range(used[p], 4):
            if atom[3] == LAYERS - 1:  # hydrogen saturates the back face
                links.append((4 * p + slot, size, 0, 0))
                size += 1
            else:
                dangling.append((4 * p + slot, atom[4]))
    levels = []
    for k1, k2 in K_POINTS:
        H = np.zeros((size, size), complex)
        for p in range(len(atoms)):
            block = slice(4 * p, 4 * p + 4)
            H[block, block] = V1 * (np.ones((4, 4)) - np.eye(4))
        for p, q, m, n in links:
            value = V2 * np.exp(2j * np.pi * (k1 * m + k2 * n))
            H[p, q] += value
            H[q, p] += np.conj(value)
        for orbital, column in dangling:
            H[orbital, orbital] += buckling * (1 if column == 0 else -1)
        levels.append(np.linalg.eigvalsh(H))
    hydrogens = size - 4 * len(atoms)
    electrons = 4 * len(atoms) + hydrogens
    return np.array(levels), electrons, len(dangling)


V1, V2 = -0.7, -3.5
lower_cut = (-V1 - abs(V2) + 3 * V1) / 2
upper_cut = (-V1 + 3 * V1 + abs(V2)) / 2


def count_deficit(slab, buckling=0.0):
    """Obtain middle-group states and missing electrons from the spectrum."""
    levels, electrons, geometric = slab_states(slab, V1, V2, buckling)
    below = np.sum(levels < upper_cut, axis=1)
    middle = below - np.sum(levels < lower_cut, axis=1)
    assert np.all(below == below[0]) and np.all(middle == geometric)
    return int(middle[0]), int(2 * below[0] - electrons), levels, electrons


dimer_slab = make_slab()
n_db, deficit, levels, n_el = count_deficit(dimer_slab)
coverage = deficit / sr_valence / SITES
assert n_db == 4 and deficit == 4
assert np.isclose(coverage, 0.5)

bare_db, bare_deficit, _, _ = count_deficit(make_slab(dimerized=False))
bare_coverage = bare_deficit / sr_valence / SITES
assert np.isclose(bare_coverage, 1.0)
hole_db, hole_deficit, _, _ = count_deficit(make_slab(missing=True))
hole_coverage = hole_deficit / sr_valence / SITES
assert hole_deficit == 6

buck_db, buck_deficit, buck_levels, _ = count_deficit(dimer_slab, 0.3)
assert (buck_db, buck_deficit) == (n_db, deficit)


def gap_after(bands, filled):
    return bands[:, filled].min() - bands[:, filled - 1].max()


clean_gap = gap_after(buck_levels, n_el // 2)
full_gap = gap_after(levels, (n_el + deficit) // 2)
assert clean_gap > 0 and full_gap > 0
mixing_gaps = {}
for trial in (-1.0, -1.4):
    trial_levels, _, _ = slab_states(dimer_slab, trial, V2)
    mixing_gaps[trial] = gap_after(trial_levels, (n_el + deficit) // 2)

# PBE molecule: H replaces the four back bonds; the dimer lies along x.
sr_distance, h_length = 3.10, 1.48
fragment_atoms = [("Si", (sign * bond / 2, 0, 0)) for sign in (-1, 1)]
for sx, sy in itertools.product((-1, 1), repeat=2):
    direction = np.array([sx * inward, sy * side / 2, -back_height]) / bond
    position = np.array([sx * bond / 2, 0, 0]) + h_length * direction
    fragment_atoms.append(("H", tuple(position)))
sr_atom = ("Sr", (0, 0, np.sqrt(sr_distance**2 - (bond / 2)**2)))


def molecule(atom_list):
    has_sr = any(atom[0] == "Sr" for atom in atom_list)
    return gto.M(atom=atom_list, basis="def2-svp", verbose=0,
                 ecp={"Sr": "def2-svp"} if has_sr else {})


def pbe(mol):
    mf = dft.RKS(mol)
    mf.xc = "pbe"
    mf.grids.level = 1
    mf.conv_tol = 1e-7
    mf.max_cycle = 60
    return mf


# Basis functions that change sign under x -> -x and under y -> -y.
ODD_LABELS = ({"x", "xy", "xz", "-2", "+1", "+3"},
              {"y", "xy", "yz", "-3", "-2", "-1"})


class MirrorSymmetry:
    """Separate orbitals by their signs under the x and y mirrors."""

    def __init__(self, mol):
        self.overlap = mol.intor("int1e_ovlp")
        coords = mol.atom_coords()
        labels = mol.ao_labels(fmt=None)
        ranges = mol.aoslice_by_atom()[:, 2:]
        self.mirrors = []
        for axis in (0, 1):
            T = np.zeros((mol.nao, mol.nao))
            for p, (start, stop) in enumerate(ranges):
                image = coords[p].copy()
                image[axis] *= -1
                q = np.argmin(np.linalg.norm(coords - image, axis=1))
                for mu in range(start, stop):
                    odd = labels[mu][3] in ODD_LABELS[axis]
                    T[ranges[q][0] + mu - start, mu] = -1 if odd else 1
            assert np.allclose(T.T @ self.overlap @ T, self.overlap,
                               atol=1e-8)
            self.mirrors.append(T)
        unit = np.eye(mol.nao)
        self.blocks = []
        for px, py in itertools.product((1, -1), repeat=2):
            projector = ((unit + px * self.mirrors[0])
                         @ (unit + py * self.mirrors[1]) / 4)
            weight, vectors = np.linalg.eigh(projector)
            self.blocks.append(vectors[:, weight > 0.5])

    def diagonalize(self, fock, overlap, *args, **kwargs):
        energies, orbitals = [], []
        for basis in self.blocks:
            if basis.shape[1] == 0:
                continue
            e, c = eigh(basis.T @ fock @ basis, basis.T @ overlap @ basis)
            energies.append(e)
            orbitals.append(basis @ c)
        energies, orbitals = np.concatenate(energies), np.hstack(orbitals)
        order = np.argsort(energies)
        return energies[order], orbitals[:, order]

    def signs(self, orbitals):
        values = [np.einsum("pi,pi->i", orbitals,
                            self.overlap @ T @ orbitals)
                  for T in self.mirrors]
        return [tuple(int(round(v)) for v in pair) for pair in zip(*values)]


frag_mol, sr_mol = molecule(fragment_atoms), molecule([sr_atom])
frag, strontium = pbe(frag_mol), pbe(sr_mol)
frag_symmetry = MirrorSymmetry(frag_mol)
frag.eig = frag_symmetry.diagonalize
frag.kernel()
strontium.kernel()
assert frag.converged and strontium.converged
n_pairs = frag_mol.nelectron // 2
frag_signs = frag_symmetry.signs(frag.mo_coeff)
PI, PI_STAR = (1, 1), (-1, 1)
assert frag_signs[n_pairs - 1] == PI and frag_signs[n_pairs] == PI_STAR

full_mol = molecule(fragment_atoms + [sr_atom])
full_symmetry = MirrorSymmetry(full_mol)
overlap = full_symmetry.overlap
n_frag = frag_mol.nao


def run_configuration(transfer):
    """Keep the Sr pair in the 5s symmetry, or move it to that of pi*."""
    mf = pbe(full_mol)
    mf.eig = full_symmetry.diagonalize
    pairs = Counter(frag_signs[:n_pairs])
    pairs.update([(1, 1), (-1, 1), (1, -1), (1, 1)])  # Sr 4s, 4p shells
    pairs[PI_STAR if transfer else (1, 1)] += 1
    assert 2 * sum(pairs.values()) == full_mol.nelectron

    def occupations(mo_energy=None, mo_coeff=None):
        energy = mf.mo_energy if mo_energy is None else mo_energy
        orbitals = mf.mo_coeff if mo_coeff is None else mo_coeff
        signs = full_symmetry.signs(orbitals)
        occ = np.zeros(len(energy))
        left = dict(pairs)
        for index in np.argsort(energy):
            if left.get(signs[index], 0) > 0:
                occ[index] = 2
                left[signs[index]] -= 1
        return occ

    mf.get_occ = occupations
    c_frag = frag.mo_coeff[:, :n_pairs + int(transfer)]
    sr_pairs = sr_mol.nelectron // 2 - int(transfer)
    c_sr = strontium.mo_coeff[:, :sr_pairs]
    guess = np.zeros_like(overlap)
    guess[:n_frag, :n_frag] = 2 * c_frag @ c_frag.T
    guess[n_frag:, n_frag:] = 2 * c_sr @ c_sr.T
    for shift in (0.2, 0.0):  # the second attempt continues the first
        mf.level_shift = shift
        energy = mf.kernel(dm0=guess)
        if mf.converged:
            break
        guess = np.asarray(mf.make_rdm1())
    assert mf.converged
    density = np.asarray(mf.make_rdm1())
    pi_star = np.zeros(full_mol.nao)
    pi_star[:n_frag] = frag.mo_coeff[:, n_pairs]
    projected = pi_star @ overlap @ density @ overlap @ pi_star
    sr_electrons = np.trace((density @ overlap)[n_frag:, n_frag:])
    return energy, projected, sr_mol.nelectron - sr_electrons


hartree_ev = const.physical_constants["Hartree energy in eV"][0]
kept_energy, kept_pi, kept_charge = run_configuration(False)
moved_energy, moved_pi, moved_charge = run_configuration(True)
separate = frag.e_tot + strontium.e_tot
kept_relative = (kept_energy - separate) * hartree_ev
moved_relative = (moved_energy - separate) * hartree_ev
assert moved_energy < kept_energy
assert moved_pi > 1.0 > kept_pi

# Areal densities and the size of neglected effects.
cell_area_cm2 = (2 * side * 1e-8)**2
surface_density = SITES / cell_area_cm2
assert np.isclose(surface_density, 2 / (a * 1e-8)**2)
sr_density = coverage * surface_density
supplied = sr_valence * sr_density
coverage_error, missing_fraction, separation_nm = 0.01, 0.03, 0.1
error_density = sr_valence * coverage_error * surface_density
extra_sr_per_hole = (hole_deficit - deficit) / sr_valence
defect_shift = missing_fraction * extra_sr_per_hole / 2
potential_step = (supplied * 1e4 * const.e * separation_nm * 1e-9
                  / const.epsilon_0)

print(f"Si lattice parameter: {a / 10:.5f} nm")
print(f"surface square side: {side / 10:.4f} nm")
print(f"dimer bond length used: {bond / 10:.4f} nm")
print(f"surface Si density: {surface_density:.3e} cm^-2")
print(f"dimer density: {surface_density / 2:.3e} cm^-2")
print(f"Sr valence electrons: {sr_valence} per atom")
print(f"dangling orbitals, two-dimer cell: {n_db}")
print(f"electron deficit, two-dimer cell: {deficit}")
print(f"required Sr coverage: {coverage:.3f} ML")
print(f"required Sr density: {sr_density:.3e} cm^-2")
print(f"electrons supplied: {supplied:.3e} cm^-2")
print(f"undimerized: orbitals {bare_db}, deficit {bare_deficit} per cell")
print(f"undimerized coverage needed: {bare_coverage:.3f} ML")
print(f"one of two dimers missing: orbitals {hole_db} per cell")
print(f"one of two dimers missing: deficit {hole_deficit} per cell")
print(f"coverage needed in that cell: {hole_coverage:.3f} ML")
print(f"hybrid model V1, V2: {V1:.1f}, {V2:.1f} eV")
print(f"clean buckled model gap (shift 0.3 eV): {clean_gap:.3f} eV")
print(f"model gap above filled dangling bands: {full_gap:.3f} eV")
for trial, value in mixing_gaps.items():
    print(f"same gap at V1 = {trial:.1f} eV: {value:.3f} eV")
print("(a gap of zero or below means that bands touch or overlap)")
print(f"PBE molecule Sr-Si distance: {sr_distance / 10:.3f} nm")
print(f"PBE molecule Si-H distance: {h_length / 10:.3f} nm")
print(f"energy vs fragments, Sr pair even: {kept_relative:.3f} eV")
print(f"energy vs fragments, Sr pair odd: {moved_relative:.3f} eV")
print(f"pi* projection, pair even: {kept_pi:.3f} electrons")
print(f"pi* projection, pair odd: {moved_pi:.3f} electrons")
print(f"Sr Mulliken charge, pair even: {kept_charge:.3f} e")
print(f"Sr Mulliken charge, pair odd: {moved_charge:.3f} e")
print(f"assumed coverage error: {coverage_error:.3f} ML")
print(f"electron error from it: {error_density:.3e} cm^-2")
print(f"assumed missing dimers: {100 * missing_fraction:.1f} percent")
print(f"extra Sr per missing dimer: {extra_sr_per_hole:.1f} atoms")
print(f"coverage shift from missing dimers: {defect_shift:.4f} ML")
print(f"assumed full-charge separation: {separation_nm:.2f} nm")
print(f"unscreened potential step: {potential_step:.2f} V")
print("no test failed")
```

Output:

```
Si lattice parameter: 0.54310 nm
surface square side: 0.3840 nm
dimer bond length used: 0.2352 nm
surface Si density: 6.781e+14 cm^-2
dimer density: 3.390e+14 cm^-2
Sr valence electrons: 2 per atom
dangling orbitals, two-dimer cell: 4
electron deficit, two-dimer cell: 4
required Sr coverage: 0.500 ML
required Sr density: 3.390e+14 cm^-2
electrons supplied: 6.781e+14 cm^-2
undimerized: orbitals 8, deficit 8 per cell
undimerized coverage needed: 1.000 ML
one of two dimers missing: orbitals 6 per cell
one of two dimers missing: deficit 6 per cell
coverage needed in that cell: 0.750 ML
hybrid model V1, V2: -0.7, -3.5 eV
clean buckled model gap (shift 0.3 eV): 0.482 eV
model gap above filled dangling bands: 1.486 eV
same gap at V1 = -1.0 eV: 0.662 eV
same gap at V1 = -1.4 eV: -0.000 eV
(a gap of zero or below means that bands touch or overlap)
PBE molecule Sr-Si distance: 0.310 nm
PBE molecule Si-H distance: 0.148 nm
energy vs fragments, Sr pair even: 1.363 eV
energy vs fragments, Sr pair odd: -2.288 eV
pi* projection, pair even: 0.025 electrons
pi* projection, pair odd: 1.776 electrons
Sr Mulliken charge, pair even: -0.275 e
Sr Mulliken charge, pair odd: 0.458 e
assumed coverage error: 0.010 ML
electron error from it: 1.356e+13 cm^-2
assumed missing dimers: 3.0 percent
extra Sr per missing dimer: 1.0 atoms
coverage shift from missing dimers: 0.0150 ML
assumed full-charge separation: 0.10 nm
unscreened potential step: 12.27 V
no test failed
```
